\section*{Setting the sulfur chemical potential for MoS2 edge terminations}

\section{What goes wrong when the setting is left at zero}

An electronic-structure program returns total energies. Two molybdenum disulfide edges that carry different amounts of sulfur cannot be ranked by these energies, because they contain different numbers of atoms. Subtracting a fixed energy per sulfur atom makes them comparable, but it also chooses a reservoir. If the fixed energy is half that of an S$_2$ molecule, the choice is sulfur vapour at zero temperature.

The cost of that choice shows in the example used below. With the setting at zero, the fully sulfur-covered edge is lowest, at $-1.25$ eV/nm. A negative edge energy would mean that the flake gains energy by breaking up. In S$_2$ vapour at 1000 K and 1 Torr the same edge lies near $+5.0$ eV/nm, and a half-covered edge lies near $+3.1$ eV/nm. Both the sign and the ranking were wrong for growth conditions.

The setting concerned is the chemical potential of the reservoir, which tools for surface and edge phase diagrams accept as a value or a range. This guide derives what it does for the zigzag Mo edge of monolayer MoS$_2$, how to turn a list of energies into a diagram, and which value belongs to a given reactor.

\section{What the setting multiplies}

Let $\mu$ be the sulfur chemical potential per atom, measured from half an S$_2$ molecule in its ground level. Every energy $E$ below has this same reference subtracted once per sulfur atom. The solid is described by static energies; vibrations come later. A flake with $N_{\rm Mo}$ and $N_{\rm S}$ atoms that exchanges atoms with reservoirs minimizes
\begin{equation}
\Omega=E-N_{\rm Mo}\,\mu_{\rm Mo}-N_{\rm S}\,\mu .
\end{equation}
The molybdenum potential is not a second free setting. If the edge is in equilibrium with the interior of its own flake, moving one formula unit between them costs nothing, so
\begin{equation}
\mu_{\rm Mo}+2\mu=E_{{\rm MoS}_2},
\label{eq:eq}
\end{equation}
with $E_{{\rm MoS}_2}$ the energy of the infinite monolayer per formula unit. Inserting $\mu_{\rm Mo}=E_{{\rm MoS}_2}-2\mu$ gives
\begin{align}
\Omega&=E-N_{\rm Mo}E_{{\rm MoS}_2}+2N_{\rm Mo}\mu-N_{\rm S}\mu\nonumber\\
&=\left(E-N_{\rm Mo}E_{{\rm MoS}_2}\right)-\left(N_{\rm S}-2N_{\rm Mo}\right)\mu .
\label{eq:omega}
\end{align}
The first bracket has no term proportional to area, since the interior energy has been removed. The second is the excess sulfur, to which the stoichiometric interior contributes nothing. Both therefore grow with edge length, apart from corner constants. Per unit length of edge, for termination $t$,
\begin{equation}
\gamma_t(\mu)=\beta_t-\rho_t\,\mu ,
\label{eq:line}
\end{equation}
where $\beta_t$ is the edge energy at $\mu=0$ and $\rho_t$ is the excess sulfur per length.

Equation (\ref{eq:eq}) is essential here. If $\mu_{\rm Mo}$ is wrong by $\delta$, then $\Omega$ acquires $-N_{\rm Mo}\delta$, which grows with area, and no edge energy exists. An edge energy that drifts linearly with ribbon width usually points to this fault, or to an interior energy computed with different numerical settings.

\section{Counting the excess sulfur}

Sulfur sits in vertical pairs, here called columns, and each interior column touches three Mo atoms. Take a triangular flake with $n$ Mo atoms per side and three equivalent Mo edges. It has
\begin{equation}
N_{\rm Mo}=\tfrac12 n(n+1),\qquad N_{\rm col}=\tfrac12 n(n-1)
\end{equation}
Mo atoms and interior columns. With nothing added outside the last Mo row, $N_{\rm S}=2N_{\rm col}=n(n-1)$, and the excess is
\begin{equation}
N_{\rm S}-2N_{\rm Mo}=n(n-1)-n(n+1)=-2n .
\end{equation}
Each Mo has three column positions, $3N_{\rm Mo}$ contacts in all. Interior columns use $3N_{\rm col}$ of them, which leaves
\begin{equation}
3N_{\rm Mo}-3N_{\rm col}=\tfrac32 n\left[(n+1)-(n-1)\right]=3n
\end{equation}
outer positions, each touching one Mo before the edge relaxes. If they hold $s_t$ sulfur atoms on average, the excess becomes
\begin{equation}
-2n+3n\,s_t=3n\left(s_t-\tfrac23\right).
\end{equation}
Increasing $n$ by one lengthens the three edges by $3a$ in total, where $a$ is the edge repeat. Hence
\begin{equation}
\rho_t=\frac{s_t-2/3}{a}.
\label{eq:rho}
\end{equation}
The fraction has a local meaning. An interior sulfur atom gives one third of itself to each Mo neighbour. A Mo atom on the bare edge touches four sulfur atoms and receives $4/3$ instead of 2, a deficit of $2/3$. Each added atom contributes one. Full coverage, two added atoms per repeat, has an excess of $4/3$, and half coverage has $1/3$. Atom-by-atom counts on triangles with 10 and 20 Mo atoms per side reproduced equation (\ref{eq:rho}) for every termination in the example.

A ribbon is often cheaper to compute than a triangle, but its opposite sides are a Mo edge and an S edge, and its energy yields their sum. The termination diagram needs less than the separate values. Keep the far edge and the number of Mo atoms fixed, and change the termination from $i$ to $j$ in a cell of edge length $\ell$. Then
\begin{equation}
\gamma_j-\gamma_i=\frac{E_j-E_i-(N_{{\rm S},j}-N_{{\rm S},i})\,\mu}{\ell},
\label{eq:ribbon}
\end{equation}
and the far edge cancels if the change of termination leaves it unaffected. When both edges are metallic, charge can pass between them. Treating the two edges as a capacitor $C$ with an initial potential mismatch $V$, the energy gained is $\frac12CV^2$, and the error is its change between the two terminations. With the in-plane polarizability of the sheet (screening length about 4 nm), this energy is about 0.04 to 0.08 eV per repeat for $V=1$ V and widths of 2 to 1 nm, and it exceeds 0.1 eV for $V=1.5$ V at 1 nm. Each doubling of the width reduces it only by a factor of about 1.7, so boundaries from narrow ribbons should be checked at a second width. Within this limit, ribbons fix which termination is stable and where it changes. The value of $\gamma$ itself requires triangles or another way to separate the two sides.

\section{From lines to a diagram}

Two lines with $\rho_j>\rho_i$ differ by
\begin{equation}
\gamma_j-\gamma_i=(\beta_j-\beta_i)-(\rho_j-\rho_i)\,\mu ,
\end{equation}
which falls as $\mu$ rises and vanishes at
\begin{equation}
\mu_{ij}=\frac{\beta_j-\beta_i}{\rho_j-\rho_i}=\frac{b_j-b_i}{s_j-s_i},\qquad b_t=a\beta_t .
\label{eq:cross}
\end{equation}
The second form follows because the $2/3$ cancels in the difference. Above $\mu_{ij}$ the sulfur-richer edge wins. The crossing is the energy, per atom, of binding the additional sulfur taken from S$_2$.

The stable edge at each $\mu$ is the lowest line. Computing all pairwise crossings is unnecessary; the following procedure finds every field.

\begin{enumerate}
\item Sort the terminations by $\rho$. Among equal $\rho$, keep the lowest $\beta$: parallel lines never cross.
\item Hold a stack of the stable lines found so far, with the boundaries between them.
\item For each new line, compute its crossing with the top of the stack. If this is not above the lower boundary of the top line, remove the top line and repeat. Otherwise store the crossing and add the new line.
\end{enumerate}

To see why this works, suppose the stack is correct for the lines already treated, and call their lower envelope $g(\mu)$. The new line $k$ has the largest slope parameter, so $\gamma_k-\gamma_i$ decreases strictly for every earlier $i$. The difference $\gamma_k-g$ is the largest of these decreasing functions, so it also decreases strictly, from $+\infty$ to $-\infty$. It has one zero $x$, and the new line owns everything above $x$.

Let the top line's field begin at $x_0$. If the new line crosses the top line at or below $x_0$, the new line is not above $g$ at $x_0$, so $x\le x_0$ and the top line has lost its whole field. If the crossing lies above $x_0$, the top line is the envelope there, so the crossing is $x$ and the search ends. After a removal, the field of the next line ends at the old $x_0$, where the new line is already not above $g$. Their crossing therefore cannot lie beyond that field, and the same two cases apply. A stack with one line has $x_0=-\infty$. By induction the final stack is the diagram. Each of $M$ lines is added at most once and removed at most once, so the pass costs of order $M$ steps after a sort of order $M\log M$. In a test on 200 random sets of eight lines, in exact rational arithmetic, the procedure gave the same fields and boundaries as direct minimization.

The sulfur content of the stable edge cannot fall as $\mu$ rises. If edge 1 is stable at $\mu_1$ and edge 2 at $\mu_2>\mu_1$, then
\begin{align}
\beta_1-\rho_1\mu_1&\le\beta_2-\rho_2\mu_1,\\
\beta_2-\rho_2\mu_2&\le\beta_1-\rho_1\mu_2 .
\end{align}
Adding these and cancelling $\beta_1+\beta_2$ leaves $(\rho_2-\rho_1)(\mu_2-\mu_1)\ge0$. A diagram that violates this contains a counting or sign error.

\section{A worked diagram}

Take $a=0.32$ nm and coverages of 0, 25, 50, 75 and 100 percent, where 100 percent means $s=2$. The energies per repeat at $\mu=0$ are set to
\begin{equation}
b=2.4,\quad1.6,\quad0.5,\quad0.0,\quad-0.4\ \text{eV}
\end{equation}
in that order. A second arrangement at 50 percent has $b=0.7$ eV. These are round model parameters, not computed properties of MoS$_2$.

The first two lines cross at $(1.6-2.4)/0.5=-1.6$ eV. The 50 percent line crosses the 25 percent line at $(0.5-1.6)/0.5=-2.2$ eV. This is below $-1.6$ eV, so the 25 percent line is removed. The 50 percent line then meets the bare edge at $(0.5-2.4)/1=-1.9$ eV. The second 50 percent arrangement is dropped for its equal slope and higher energy. The remaining crossings are $(0.0-0.5)/0.5=-1.0$ eV and $(-0.4-0.0)/0.5=-0.8$ eV. With rising $\mu$ the stable edges are therefore 0, 50, 75 and 100 percent.

A second picture shows how secure each field is. At fixed $\mu$, equation (\ref{eq:line}) reads $\beta=\gamma+\mu\rho$. In a plot of $\beta$ against $\rho$ this is a straight line of slope $\mu$ and intercept $\gamma$. The stable termination is the point such a line touches when raised from below. Stable terminations are thus the corners of the lower convex hull, and boundaries are the slopes of its sides.

The 25 percent point lies midway in $\rho$ between 0 and 50 percent, where the hull has $b=(2.4+0.5)/2=1.45$ eV. It is 0.15 eV per repeat too high, or 0.47 eV/nm. This is the energy released, junctions aside, when such an edge separates into bare and half-covered stretches at constant sulfur content. The 75 percent point lies below the chord of its neighbours, $(0.5-0.4)/2=0.05$ eV, by 0.05 eV per repeat, or 0.16 eV/nm. Raising the 75 percent energy alone by that amount removes the field.

More generally, an error $\delta$ in $b_j-b_i$ moves a boundary by $\delta/(s_j-s_i)$. Terminations that differ by little sulfur have sensitive boundaries: 0.05 eV per repeat moves the 50 to 75 percent boundary by 0.1 eV.

\section{The permitted range}

The setting has physical limits. Sulfur condenses if $\mu$ exceeds the energy per atom of bulk sulfur. Molybdenum metal forms if $\mu_{\rm Mo}$ exceeds the metal energy $E_{\rm Mo}$. By equation (\ref{eq:eq}), avoiding the latter requires
\begin{equation}
E_{{\rm MoS}_2}-2\mu\le E_{\rm Mo}\quad\Longrightarrow\quad
\mu\ge\tfrac12\left(E_{{\rm MoS}_2}-E_{\rm Mo}\right).
\end{equation}
Rough static values on the present scale are $-2.1$ eV for the molybdenum limit and $-0.7$ eV for the sulfur limit. Another stable sulfide, such as Mo$_2$S$_3$, can narrow the range further, and temperature moves the limits, as discussed below. The default $\mu=0$ lies outside them. Inside, the half-covered field is 0.9 eV wide, while the other three are 0.1 to 0.2 eV wide.

\section{Which value belongs to a reactor}

For an ideal gas, $\mu_{{\rm S}_2}=-kT\ln(q/N)$, with $q$ the partition function of one molecule. Exchange of sulfur with the vapour sets $\mu=\mu_{{\rm S}_2}/2$. Using $V/N=kT/p$ for the volume per molecule,
\begin{equation}
\mu=-\frac{kT}{2}\ln\left[\frac{kT}{p}\left(\frac{2\pi mkT}{h^2}\right)^{3/2}
\frac{3\,kT}{2B}\,\frac{1}{1-e^{-\hbar\omega/kT}}\right].
\label{eq:gas}
\end{equation}
Here $m$ is the molecular mass, $p$ the partial pressure of S$_2$, $\hbar\omega$ the vibrational quantum, and $B=\hbar^2/2I$ with $I$ the moment of inertia. The 3 counts the spin states of the triplet ground state. The 2 below $kT$ appears because, for spinless nuclei, half of the rotational levels are allowed.

With rough constants (32 u per atom, a bond of 0.19 nm and $\hbar\omega=0.09$ eV), 1000 K and 1 Torr give $\mu=-1.51$ eV. Direct summation over levels agrees to about $2\times10^{-6}$ eV. The value lies between $-1.9$ and $-1.0$ eV, so the 50 percent edge is stable, with
\begin{equation}
\gamma=\frac{0.5+\frac13(1.512)}{0.32}\ \text{eV/nm}=3.14\ \text{eV/nm},
\end{equation}
or $5.0\times10^{-10}$ J/m.

At fixed temperature the pressure enters equation (\ref{eq:gas}) as $+\frac12kT\ln p$. A boundary $\mu^*$ therefore lies at
\begin{equation}
p^*=p\,\exp\left[\frac{2(\mu^*-\mu)}{kT}\right].
\end{equation}
For the lower boundary the exponent is $2(-1.900+1.512)/0.0862=-9.0$, so $p^*=1.2\times10^{-4}$ Torr. The 50 to 75 percent boundary would formally need $1.4\times10^5$ Torr. Real sulfur condenses at 1000 K once the S$_2$ pressure reaches roughly 4000 Torr, so the vapour cannot reach this static boundary. At a fixed 1 Torr of S$_2$, the static diagram keeps the half-covered edge from 691 to 1227 K. Heating makes the vapour a poorer sulfur source, since its entropy lowers $\mu$.

The zero of energy must match on both sides. Equation (\ref{eq:gas}) starts from the ground level of S$_2$, which includes zero-point energy. A static molecular energy lacks $\hbar\omega/2$, here 0.045 eV per molecule. Add half of this, about 0.02 eV, to the reference per sulfur atom.

\section{When static energies are not enough}

Bound sulfur vibrates, and at growth temperature this lowers its free energy. For three modes of quantum $\epsilon$ per added atom,
\begin{equation}
F_{\rm vib}=3\left[\frac{\epsilon}{2}+kT\ln\left(1-e^{-\epsilon/kT}\right)\right].
\end{equation}
Each $b_t$ becomes $b_t+s_tF_{\rm vib}$, apart from a term common to all terminations, which comes from the interior reference and cancels in every boundary. In equation (\ref{eq:cross}) the added term is $(s_j-s_i)F_{\rm vib}/(s_j-s_i)$, so all boundaries move by $F_{\rm vib}$. With a rough $\epsilon=0.04$ eV at 1000 K this is $-0.20$ eV. The boundaries become $-2.10$, $-1.20$ and $-1.00$ eV, and their pressures fall by a factor of about 100. The half-covered edge remains stable at the growth point, but its distance from the 75 percent field shrinks from 0.51 to 0.32 eV. This assumes equal modes at every coverage. If atoms in sulfur pairs had modes of 0.03 eV instead, the boundary with the 75 percent field would lie near $-1.35$ eV, so a point close to a boundary calls for computed modes.

The permitted range moves too. If sulfur in the condensed element and in MoS$_2$ has the same three modes, and molybdenum vibrates alike in the metal and the sulfide, both limits also shift by $F_{\rm vib}$. The solid's diagram would then move as a whole while the vapour value stays put. Real condensed sulfur is softer than this. Its measured thermodynamic data put the sulfur limit near $-1.15$ eV at 1000 K, not at $-0.90$ eV. With the equal-mode boundaries at $-1.20$ and $-1.00$ eV, only a narrow strip of the 75 percent field remains, and the fully covered edge is out of reach in equilibrium. With the softer pair modes of 0.03 eV the boundaries lie near $-1.35$ and $-1.15$ eV, so the whole 75 percent field is permitted and the fully covered edge begins at about the sulfur limit. The sulfur limit should therefore be taken from tabulated free energies at the growth temperature.

Temperature also mixes terminations. Divide the edge into independent cells of length $2a$ and ignore the energy of junctions. The weight of termination $t$ is then
\begin{equation}
w_t=g_t\,e^{-2a\gamma_t/kT},
\end{equation}
with $g_t$ the number of arrangements, 2 for 25 and 75 percent and 1 otherwise. At the growth point 98 percent of cells are in the stable half-covered form. Including vibrations lowers this to 94 percent, with 5 percent at 75 percent coverage.

This also limits how sharply a boundary can be read. A 75 percent cell has one more sulfur atom than a 50 percent cell, so
\begin{equation}
\frac{w_{75}}{w_{50}}=2\,e^{(\mu-\mu^*)/kT}.
\end{equation}
The ratio changes by a factor $e$ over $kT=0.086$ eV. The 75 percent field is 0.2 eV wide, little more than $2kT$, and in this model it marks a gradual change of composition at 1000 K. The width $kT$ belongs to independent cells of length $2a$. If junctions between unlike cells cost energy, the change is sharper: a cost of 0.1 eV per junction reduces 0.086 eV to about 0.03 eV at the midpoint.

\section{Comparison with real growth}

A temperature near 1000 K is typical of MoS$_2$ vapour growth, and 0.32 nm is close to the real edge repeat. Sulfur pressures vary widely between reactors, and 1 Torr is a plausible round value. The boundary pressures above atmospheric pressure are formal results, far from usual operation. Real growth breaks the assumption of equilibrium: the edge advances under a net flux, and the S$_2$ pressure beside it may differ from that at the inlet. A tenfold pressure error at 1000 K shifts $\mu$ by $\frac12kT\ln10\approx0.10$ eV. In this model that does not change the termination, even with vibrations included. Hydrogen in the carrier gas is a different matter. It converts S$_2$ to H$_2$S. In gas equilibrium at 1000 K, adding 76 Torr of hydrogen to 1 Torr of S$_2$ leaves only about $3\times10^{-5}$ Torr of S$_2$. This lowers $\mu$ to about $-1.96$ eV, past the static boundary at $-1.90$ eV but not past the boundary with vibrations at $-2.10$ eV, so in this model the outcome depends on the vibrational term. Hydrogen can also bind to the edge, and each line then needs a second term for the hydrogen potential; the size of that second effect is not estimated here.

\section{Recommended use}

\begin{itemize}
\item Enter a range of $\mu$ bounded by the two precipitation limits at the growth temperature, and mark the reactor's value from equation (\ref{eq:gas}). Use the partial pressure of S$_2$ that remains after any reaction with hydrogen, not the total pressure.
\item Compute the interior, the ribbons and the S$_2$ reference with consistent numerical settings. An error in the S$_2$ energy shifts all boundaries together; an error in one ribbon moves its own boundaries.
\item Include intermediate coverages and several arrangements at each. The envelope can select from the supplied list but cannot reveal a missing structure.
\item Compare each field's width with the thermal broadening, which is about $kT$ in the independent-cell model and less if junctions cost energy. Compare its hull margin with the expected energy error before assigning it a meaning.
\item Use the diagram for one edge orientation. Mo and S edges can coexist on one flake, and their proportions follow from a shape construction, not from the lower of two lines.
\end{itemize}

The full set of slopes, boundaries and cell fractions is in the numerical output below.

\section*{Table of computed values}
\begin{verbatim}
edge repeat a = 0.32 nm; random envelope trials = 200
termination: S added per a, excess per a, energy per a at mu=0 (eV),
  rho (1/nm), beta (eV/nm)
  0%: 0.0, -2/3, 2.4, -2.083, 7.500
  25%: 0.5, -1/6, 1.6, -0.521, 5.000
  50%: 1.0, 1/3, 0.5, 1.042, 1.562
  50% alt: 1.0, 1/3, 0.7, 1.042, 2.188
  75%: 1.5, 5/6, 0.0, 2.604, 0.000
  100%: 2.0, 4/3, -0.4, 4.167, -1.250
window of mu: -2.1 to -0.7 eV
stable order with rising mu: 0%, 50%, 75%, 100%
boundary 0% to 50%: mu = -1.900 eV, gamma = 3.542 eV/nm,
  S2 pressure at 1000 K = 1.23e-04 Torr
boundary 50% to 75%: mu = -1.000 eV, gamma = 2.604 eV/nm,
  S2 pressure at 1000 K = 1.45e+05 Torr
boundary 75% to 100%: mu = -0.800 eV, gamma = 2.083 eV/nm,
  S2 pressure at 1000 K = 1.50e+07 Torr
temperature of boundary 1 at 1 Torr S2 = 1227 K
temperature of boundary 2 at 1 Torr S2 = 691 K
25%: smallest height above envelope = 0.469 eV/nm
50% alt: smallest height above envelope = 0.625 eV/nm
energy rise that removes the 75% field = 0.156 eV/nm
S2 inputs: atom 32 u, bond 0.19 nm, vibration 0.09 eV
S2 rotational constant = 0.0362 meV
growth point: T = 1000 K, p = 1 Torr, kT = 0.0862 eV
mu at growth point = -1.512 eV
closed formula minus level sum, size = 1.6e-06 eV
stable at growth point: 50%, gamma = 3.137 eV/nm
  the same in SI = 5.027e-10 J/m
next lowest: 50% alt, higher by 0.625 eV/nm
vibration of added S: mode 0.04 eV, F_vib = -0.196 eV per atom
boundaries with vibration (eV): -2.096, -1.196, -0.996
boundary pressures change by a factor 1.06e-02
stable at growth point with vibration: 50%
cell fractions at growth point, static / with vibration (percent):
  0%: 0.01 / 0.00
  25%: 0.07 / 0.01
  50%: 98.45 / 94.25
  50% alt: 0.95 / 0.91
  75%: 0.52 / 4.83
  100%: 0.00 / 0.01
mean added S per a: static 1.002, with vibration 1.024
\end{verbatim}
